# Why a line in an angular momentum diagram needs its arrow: verification in Python

```python
"""Metric signs on the lines of an angular momentum bubble.

Result under test: two 3j vertices V joined by lines j1 and j2 give
  delta(j3,j3') g/(2 j3+1),   g(m,m') = (-1)^(j-m) delta(m',-m),
if both lines carry the metric g. If line j1 carries the unsigned pairing
p(m,m') = delta(m',-m), the blocks N(j3,j3') violate rotational invariance:
  sum (2j3+1)(2j3'+1) ||D^T N D' - N||^2
     = 2(2j2+1) [(2j1+1) - sin((2j1+1) beta)/sin(beta)],
where beta is the tilt of the z axis under the rotation D.
All angular momenta are passed as the integer 2j; m runs from j down to -j.
"""
from functools import lru_cache
import numpy as np
from scipy.linalg import expm
from sympy import Rational
from sympy.physics.wigner import wigner_3j


@lru_cache(maxsize=None)
def vertex(a, b, c):
    """Array of 3j symbols for doubled angular momenta a, b, c."""
    out = np.zeros((a + 1, b + 1, c + 1))
    for i in range(a + 1):
        for k in range(b + 1):
            ma, mb = a - 2 * i, b - 2 * k
            mc = -ma - mb
            if abs(mc) <= c:
                args = [Rational(x, 2) for x in (a, b, c, ma, mb, mc)]
                out[i, k, (c - mc) // 2] = float(wigner_3j(*args))
    return out


def metric(a):
    g = np.zeros((a + 1, a + 1))
    for i in range(a + 1):
        g[i, a - i] = (-1) ** i
    return g


def unsigned(a):
    return np.fliplr(np.eye(a + 1))


def spin_matrices(a):
    j = a / 2
    m = j - np.arange(a + 1)
    raising = np.zeros((a + 1, a + 1), complex)
    for i in range(1, a + 1):
        raising[i - 1, i] = np.sqrt(j * (j + 1) - m[i] * (m[i] + 1))
    return np.diag(m), (raising - raising.conj().T) / 2j


def rotation(a, alpha, beta, gamma):
    jz, jy = spin_matrices(a)
    return expm(-1j * alpha * jz) @ expm(-1j * beta * jy) @ expm(-1j * gamma * jz)


def bubble(a, b, c, cp, line_a, line_b):
    return np.einsum('abc,ad,be,def->cf', vertex(a, b, c), line_a, line_b,
                     vertex(a, b, cp), optimize=True)


def couplings(a, b):
    return range(abs(a - b), a + b + 1, 2)


def change(x, c, cp, angles):
    """Change of a two-index tensor when both indices are rotated."""
    return rotation(c, *angles).T @ x @ rotation(cp, *angles) - x


def spherical(v):
    x, y, z = v
    return np.array([-(x + 1j * y) / np.sqrt(2), z, (x - 1j * y) / np.sqrt(2)])


def clean(x, digits=6):
    return np.round(np.real(x), digits) + 0.0


TOL = 1e-10
beta = np.pi / 3
angles = (0.7, beta, -0.4)

# Invariance of vertices and metric; the unsigned pairing is a half-turn.
for a in range(4):
    d = rotation(a, *angles)
    g, p = metric(a), unsigned(a)
    assert np.allclose(d.T @ g @ d, g, atol=TOL)
    half_turn = np.exp(1j * np.pi * a / 2) * expm(-1j * np.pi * spin_matrices(a)[0])
    assert np.allclose(half_turn @ g, p, atol=TOL)
    for b in range(4):
        for c in couplings(a, b):
            v = vertex(a, b, c)
            turned = np.einsum('abc,ad,be,cf->def', v, d, rotation(b, *angles),
                               rotation(c, *angles), optimize=True)
            assert np.allclose(turned, v, atol=TOL)


def total_violation(a, b, angs):
    total = 0.0
    for c in couplings(a, b):
        for cp in couplings(a, b):
            n = bubble(a, b, c, cp, unsigned(a), metric(b))
            total += (c + 1) * (cp + 1) * np.sum(abs(change(n, c, cp, angs)) ** 2)
    return total


def violation_formula(a, b, tilt):
    return 2 * (b + 1) * (a + 1 - np.sin((a + 1) * tilt) / np.sin(tilt))


# Bubbles with all signs, with one dropped, with both dropped, and reversed.
for a in range(4):
    for b in range(4):
        for c in couplings(a, b):
            for cp in couplings(a, b):
                good = bubble(a, b, c, cp, metric(a), metric(b))
                both = bubble(a, b, c, cp, unsigned(a), unsigned(b))
                back = bubble(a, b, c, cp, metric(a).T, metric(b))
                one = bubble(a, b, c, cp, unsigned(a), metric(b))
                want = metric(c) / (c + 1) if c == cp else np.zeros_like(good)
                phase = (-1) ** ((a + b + c) // 2)
                want_both = phase * unsigned(c) / (c + 1) if c == cp else 0 * good
                assert np.allclose(good, want, atol=TOL)
                assert np.allclose(both, want_both, atol=TOL)
                assert np.allclose(back, (-1) ** a * good, atol=TOL)
                assert np.max(abs(change(good, c, cp, angles))) < TOL
                if c == cp and c > 0:
                    assert np.max(abs(change(both, c, cp, angles))) > 1e-3
                # m-resolved form of the bubble with one sign dropped
                signs = (-1.0) ** np.arange(a + 1)
                sums = np.einsum('a,abc,abd->cd', signs, vertex(a, b, c),
                                 vertex(a, b, cp))
                form = np.zeros_like(one)
                for i in range(c + 1):
                    m2 = c - 2 * i
                    if abs(m2) <= cp:
                        same, opposite = (cp - m2) // 2, (cp + m2) // 2
                        form[i, opposite] = (-1) ** same * sums[i, same]
                assert np.allclose(one, form, atol=TOL)
        for tilt in (0.5, beta, 2.2):
            direct = total_violation(a, b, (0.7, tilt, -0.4))
            assert abs(direct - violation_formula(a, b, tilt)) < 1e-9
            assert (direct < 1e-9) == (a == 0)

# Worked example: every line has j = 1.
g1, p1 = metric(2), unsigned(2)
good = bubble(2, 2, 2, 2, g1, g1)
one = bubble(2, 2, 2, 2, p1, g1)
both = bubble(2, 2, 2, 2, p1, p1)
u, v = np.array([0.3, -1.1, 0.8]), np.array([1.4, 0.6, -0.5])
su, sv = spherical(u), spherical(v)
assert abs(su @ good @ sv + u @ v / 3) < TOL
assert abs(su @ one @ sv + u[2] * v[2] / 3) < TOL
assert abs(su @ both @ sv + (u[2] * v[2] - u[0] * v[0] - u[1] * v[1]) / 3) < TOL

v111 = vertex(2, 2, 2)
signs = np.array([1.0, -1.0, 1.0])
print("Example j1=j2=j3=j3'=1; all values dimensionless, angles in degrees")
print("3j(1 1 1; 1 0 -1) =", clean(v111[0, 1, 2]))
print("number of nonzero 3j(1 1 1) symbols =", np.count_nonzero(abs(v111) > TOL))
print("m3 | sum of V^2 | sum of (-1)^(j1-m1) V^2")
for i, m in enumerate((1, 0, -1)):
    print(f"{m:2d} | {clean(np.sum(v111[:, :, i]**2)):.6f} | "
          f"{clean(signs @ np.sum(v111[:, :, i]**2, axis=1)):.6f}")
print("bubble entries (m3,m3') = (1,-1), (0,0), (-1,1):")
for name, x in (("both signs kept", good), ("sign dropped on j1", one),
                ("both signs dropped", both)):
    print(" ", name, [float(clean(x[i, 2 - i])) for i in range(3)])
print("unit vector on both legs, tilt theta from z in the xz plane:")
print("theta (deg) | both kept | one dropped | both dropped")
for deg in (0, 30, 45, 60, 90):
    t = np.deg2rad(deg)
    s = spherical((np.sin(t), 0.0, np.cos(t)))
    vals = [float(clean(s @ x @ s)) for x in (good, one, both)]
    assert np.allclose(vals, [-1 / 3, -np.cos(t)**2 / 3, -np.cos(2*t) / 3], atol=1e-6)
    print(f"{deg:3d} | {vals[0]:.6f} | {vals[1]:.6f} | {vals[2]:.6f}")

mix_good = bubble(2, 2, 2, 4, g1, g1)
mix_bad = bubble(2, 2, 2, 4, p1, g1)
assert np.max(abs(mix_bad)) > 0.1
print("largest |entry| of block j3=1, j3'=2, both kept:", clean(np.max(abs(mix_good))))
print("largest |entry| of block j3=1, j3'=2, one dropped:", clean(np.max(abs(mix_bad))))

print("total violation, sign dropped on j1, tilt beta =", clean(np.rad2deg(beta), 1), "deg")
print("j1, j2 | direct sum | formula")
for a, b in ((0, 2), (1, 1), (1, 2), (2, 1), (2, 2), (3, 2)):
    print(f"{a/2}, {b/2} | {clean(total_violation(a, b, angles)):.6f} | "
          f"{clean(violation_formula(a, b, beta)):.6f}")

print("factor on the bubble from reversing the arrow on j1 (j2=1, j3=j1):")
for a in (1, 2, 3):
    ref = bubble(a, 2, a, a, metric(a), metric(2))
    rev = bubble(a, 2, a, a, metric(a).T, metric(2))
    print(f"  j1 = {a/2}: {clean(np.sum(rev * ref) / np.sum(ref * ref)):.1f}")

# Blocks that are invariant by accident, yet have the wrong value.
ref = bubble(2, 1, 1, 1, metric(2), metric(1))
bad = bubble(2, 1, 1, 1, unsigned(2), metric(1))
off = bubble(2, 1, 1, 3, unsigned(2), metric(1))
assert np.max(abs(change(bad, 1, 1, angles))) < TOL
assert np.allclose(bad, ref / 3, atol=TOL)
assert np.max(abs(change(off, 1, 3, angles))) > 1e-3
print("j1=1, j2=1/2, j3=j3'=1/2: wrong/correct =", clean(bad[0, 1] / ref[0, 1]))
print("  largest |entry| of its block j3=1/2, j3'=3/2 =", clean(np.max(abs(off))))
print("j3=j3'=0, j1=j2=j: wrong/correct")
for a in (1, 2, 3, 4):
    ratio = (bubble(a, a, 0, 0, unsigned(a), metric(a))
             / bubble(a, a, 0, 0, metric(a), metric(a)))[0, 0]
    assert abs(ratio - sum((-1) ** i for i in range(a + 1)) / (a + 1)) < TOL
    print(f"  j = {a/2}: {clean(ratio):.6f}")

# Orthogonality sum: equal m on both vertices and no signs.
ortho = np.einsum('abc,abd->cd', v111, v111)
assert abs(su.conj() @ ortho @ sv - u @ v / 3) < TOL
print("orthogonality sum, same unit vector on both legs: plain | first conjugated")
for name, n in (("x", (1, 0, 0)), ("y", (0, 1, 0)), ("z", (0, 0, 1))):
    s = spherical(n)
    print(f"  along {name}: {clean(s @ ortho @ s):.6f} | "
          f"{clean(s.conj() @ ortho @ s):.6f}")
print("done: every assertion held")
```

Running it gives:

```
Example j1=j2=j3=j3'=1; all values dimensionless, angles in degrees
3j(1 1 1; 1 0 -1) = -0.408248
number of nonzero 3j(1 1 1) symbols = 6
m3 | sum of V^2 | sum of (-1)^(j1-m1) V^2
 1 | 0.333333 | 0.000000
 0 | 0.333333 | 0.333333
-1 | 0.333333 | 0.000000
bubble entries (m3,m3') = (1,-1), (0,0), (-1,1):
  both signs kept [0.333333, -0.333333, 0.333333]
  sign dropped on j1 [0.0, -0.333333, 0.0]
  both signs dropped [-0.333333, -0.333333, -0.333333]
unit vector on both legs, tilt theta from z in the xz plane:
theta (deg) | both kept | one dropped | both dropped
  0 | -0.333333 | -0.333333 | -0.333333
 30 | -0.333333 | -0.250000 | -0.166667
 45 | -0.333333 | -0.166667 | 0.000000
 60 | -0.333333 | -0.083333 | 0.166667
 90 | -0.333333 | 0.000000 | 0.333333
largest |entry| of block j3=1, j3'=2, both kept: 0.0
largest |entry| of block j3=1, j3'=2, one dropped: 0.258199
total violation, sign dropped on j1, tilt beta = 60.0 deg
j1, j2 | direct sum | formula
0.0, 1.0 | 0.000000 | 0.000000
0.5, 0.5 | 4.000000 | 4.000000
0.5, 1.0 | 6.000000 | 6.000000
1.0, 0.5 | 12.000000 | 12.000000
1.0, 1.0 | 18.000000 | 18.000000
1.5, 1.0 | 30.000000 | 30.000000
factor on the bubble from reversing the arrow on j1 (j2=1, j3=j1):
  j1 = 0.5: -1.0
  j1 = 1.0: 1.0
  j1 = 1.5: -1.0
j1=1, j2=1/2, j3=j3'=1/2: wrong/correct = 0.333333
  largest |entry| of its block j3=1/2, j3'=3/2 = 0.333333
j3=j3'=0, j1=j2=j: wrong/correct
  j = 0.5: 0.000000
  j = 1.0: 0.333333
  j = 1.5: 0.000000
  j = 2.0: 0.200000
orthogonality sum, same unit vector on both legs: plain | first conjugated
  along x: 0.333333 | 0.333333
  along y: -0.333333 | 0.333333
  along z: 0.333333 | 0.333333
done: every assertion held
```
